# How random stacking faults shift and broaden powder peaks

**Conventions.** A crystal is a stack of identical close-packed layers with spacing $d$ and normal $\mathbf n$ along the cubic direction $[111]$. The cubic lattice parameter is $a=\sqrt3\,d$. The in-plane lattice vectors $\mathbf a_1,\mathbf a_2$ enclose 120°, and $H,K$ are the integer indices of the matching reciprocal rows. Going up by one layer, the stack steps sideways by $+\mathbf s$ or $-\mathbf s$, with

$$\mathbf s=\tfrac13(\mathbf a_1-\mathbf a_2)$$

up to an in-plane lattice vector. Steps that are all $+\mathbf s$ give fcc, $ABCABC\dots$; alternating steps give hcp, $ABAB\dots$

Each step is independently $-\mathbf s$ with probability $p$ and $+\mathbf s$ with probability $1-p$, where $0<p<\tfrac12$. One reversed step among forward ones, as in $ABC\,BCA$, is a deformation fault. The scattering vector has length $Q=4\pi\sin\theta/\lambda$, with component $Q_\perp$ along $\mathbf n$. The scattering amplitude of a layer is taken as constant across a peak.

## Problem 1. What does one layer do to the correlation?

On the row $(H,K)$, find the average phase factor $C_m=\langle e^{i\mathbf Q\cdot(\mathbf S_{j+m}-\mathbf S_j)}\rangle$ between the sideways positions $\mathbf S$ of two layers that are $m\ge0$ layers apart.

**Predict first.** The sideways separation is a sum of $m$ independent steps. Will $C_m$ be a sum or a product of one-step averages?

**Solution.** The exponential of a sum is a product, and the average of a product of independent factors is the product of their averages. Hence $C_m=g^m$, where $g$ is the average for one step.

A forward step has the phase

$$\mathbf Q\cdot\mathbf s\equiv\frac{2\pi(H-K)}{3}\pmod{2\pi}.$$

Therefore

$$g=(1-p)\,e^{2\pi i(H-K)/3}+p\,e^{-2\pi i(H-K)/3}.$$

There are two cases:

- If $H-K=3n$, both exponentials equal 1 and $g=1$.
- If $H-K=3n\pm1$, then
$$g=-\frac12\pm i\,\frac{\sqrt3}{2}(1-2p).$$

Rows of the first kind do not register the faults, since both steps carry the same phase.

## Problem 2. How much decay, and how much extra phase?

For $H-K=3n\pm1$, write $g=\rho\,e^{\pm i(2\pi/3+\delta)}$. Find $\rho$ and $\delta$.

**Predict first.** Increasing $p$ shrinks the imaginary part of $g$ and leaves the real part at $-\tfrac12$. Does the upper-sign $g$ turn towards the negative real axis or away from it?

**Solution.** The squared modulus is

$$\rho^2=\frac14+\frac34(1-2p)^2=1-3p+3p^2,\qquad \rho=\sqrt{1-3p(1-p)}.$$

The point turns towards the negative real axis, so its angle grows from $2\pi/3$ towards $\pi$. With the real part negative, the angle is $\pi-\arctan[\sqrt3(1-2p)]$, and

$$\delta=\frac{\pi}{3}-\arctan\!\left[\sqrt3(1-2p)\right].$$

Its derivative at $p=0$ is $2\sqrt3/(1+3)=\sqrt3/2$. To first order in $p$,

$$\delta\simeq\frac{\sqrt3}{2}\,p,\qquad \rho\simeq1-\frac32\,p .$$

The modulus controls how fast correlation is lost. The extra angle $\delta$ is a systematic phase error per layer.

## Problem 3. What profile runs along a row?

Let $\psi=Q_\perp d$. Find the intensity per layer of a stack with $N\to\infty$ layers, its maximum and its integral breadth, which is the area over one period divided by the peak height.

**Predict first.** A loss of correlation by a constant factor per layer gives a geometric series. Which of $\rho$ and $\delta$ will set the width, and which the position?

**Solution.** Pairs of layers with separation $m$ occur $N-|m|$ times. For $\rho<1$, dividing by $N$ and letting $N\to\infty$ gives

$$I(\psi)=1+2\,\mathrm{Re}\sum_{m=1}^{\infty}\left(g\,e^{i\psi}\right)^m=\frac{1-\rho^2}{1-2\rho\cos(\psi+\chi)+\rho^2},$$

where $\chi=\arg g=\pm(2\pi/3+\delta)$, and a constant layer factor has been left out.

The denominator is smallest where the cosine is 1. The maximum therefore lies at

$$\psi=-\chi=\mp\left(\frac{2\pi}{3}+\delta\right)\pmod{2\pi},$$

with height $(1+\rho)/(1-\rho)$. Over one period the oscillating terms integrate to zero, so the area is $2\pi$. The integral breadth is

$$\beta_\psi=2\pi\,\frac{1-\rho}{1+\rho}\simeq\frac{3\pi}{2}\,p .$$

Thus $\rho$ sets the width and $\delta$ the position. To first order their ratio is fixed: $\beta_\psi/\delta=\sqrt3\,\pi$.

For $H-K=3n$ the geometric series does not decay. A stack of $N$ layers then gives $\sin^2(N\psi/2)/\sin^2(\psi/2)$. Its maxima stay at multiples of $2\pi$, and its width depends on $N$ but not on $p$. These rows stay sharp.

## Problem 4. Which way does a cubic reflection move?

Take the fcc reflection $(hkl)$ and define $L_0=h+k+l$ and $h_0^2=h^2+k^2+l^2$. Find the shift of its maximum in $\psi$.

**Predict first.** The rows with $H-K=3n+1$ and $H-K=3n-1$ have complex conjugate values of $g$. Should their maxima move in the same direction along $\mathbf n$?

**Solution.** At the fault-free position,

$$\psi_0=Q_\perp d=\frac{2\pi}{a}\,\frac{L_0}{\sqrt3}\,\frac{a}{\sqrt3}=\frac{2\pi L_0}{3}.$$

In fcc the vector $d\,\mathbf n+\mathbf s$ is a lattice vector, so $\psi_0+\mathbf Q\cdot\mathbf s$ is a multiple of $2\pi$. This requires $L_0\equiv-(H-K)\pmod 3$. Comparison with the maxima of Problem 3 gives

$$\Delta\psi=\sigma\,\delta,\qquad
\sigma=\begin{cases}+1,&L_0=3n+1\\-1,&L_0=3n-1\\0,&L_0=3n.\end{cases}$$

Conjugate rows move in opposite directions along $\mathbf n$.

In a powder, the distance from the origin matters. A reflection with $L_0=1$ moves up and away from the origin; its opposite with $L_0=-1$ moves down, also away from the origin. The product $\sigma L_0$ is the same for both.

## Problem 5. What are the powder shifts of 111 and 200?

Project the shift on the length of $\mathbf Q$, to first order. Then average over the members of each reflection family with equal weights. The peak position of a family means this average.

**Predict first.** The stacking normal singles out one of the four $\{111\}$ plane sets. What part of the 111 powder peak stays where it was?

**Solution.** With $Q_\parallel$ fixed, $Q^2=Q_\parallel^2+Q_\perp^2$ gives $Q\,\Delta Q=Q_\perp\Delta Q_\perp$. Insert $Q_\perp=2\pi L_0/(3d)$, $\Delta Q_\perp=\sigma\delta/d$ and $Q^2=4\pi^2h_0^2/(3d^2)$:

$$\frac{\Delta Q}{Q}=\frac{\sigma L_0}{2\pi h_0^2}\,\delta\simeq\frac{\sqrt3\,p}{4\pi}\,\frac{\sigma L_0}{h_0^2}.$$

From $Q=4\pi\sin\theta/\lambda$ follows $\Delta(2\theta)=2\tan\theta\,\Delta Q/Q$ in radians. Multiplication by $180/\pi$ converts it to degrees:

$$\Delta(2\theta)^\circ=\frac{90\sqrt3\,p\tan\theta}{\pi^2}\,\frac{\langle\sigma L_0\rangle}{h_0^2}.$$

The families split as follows.

| Members | Number | $L_0$ | $\sigma L_0$ |
|---|---:|---:|---:|
| $\pm(111)$ | 2 | $\pm3$ | 0 |
| other $\{111\}$ | 6 | $\pm1$ | $+1$ |
| all $\{200\}$ | 6 | $\pm2$ | $-2$ |

One quarter of the 111 family is unmoved. The averages $\langle\sigma L_0\rangle/h_0^2$ are $(3/4)/3=1/4$ for 111 and $-2/4=-1/2$ for 200. Hence

$$\boxed{\Delta(2\theta)^\circ_{111}=+\frac{90\sqrt3\,p\tan\theta_{111}}{4\pi^2}},\qquad
\boxed{\Delta(2\theta)^\circ_{200}=-\frac{90\sqrt3\,p\tan\theta_{200}}{2\pi^2}} .$$

The two peaks approach each other. A change of lattice parameter would instead move both to the same side.

## Problem 6. How broad are the shifted components?

Convert $\beta_\psi$ into an integral breadth in $2\theta$, using the linear map of Problem 5 across the profile.

**Predict first.** The map multiplies a small displacement in $\psi$ by a fixed factor. Can the ratio of breadth to shift differ between a 111 component and a 200 component?

**Solution.** The map takes a displacement $\Delta\psi$ to $|\Delta(2\theta)|=\tan\theta\,|L_0|\,|\Delta\psi|/(\pi h_0^2)$ in radians. Applied to $\beta_\psi$ it gives

$$\beta_{2\theta}=2\tan\theta\,\frac{|L_0|}{h_0^2}\,\frac{1-\rho}{1+\rho}\simeq\frac32\,p\tan\theta\,\frac{|L_0|}{h_0^2}.$$

The factor $|L_0|/h_0^2$ is $1/3$ for the affected 111 components and $1/2$ for 200. The same factor multiplies the shift of each component, so the first-order ratio remains $\sqrt3\,\pi$ for both.

The 111 peak is thus a superposition: one quarter of its family is free of fault broadening, and three quarters are broadened. In the 200 peak every component is broadened alike.

## Problem 7. How much hcp-type stacking does $p$ contain?

Call a layer hcp-type if the layers directly below and above it occupy the same sideways position. Find the fraction $f_h$ of such layers.

**Predict first.** One isolated reversed step gives $ABC\,BCA$. How many layers in it have equal neighbours?

**Solution.** Two do: the $C$ in $BCB$ and the $B$ in $CBC$. In general a layer is hcp-type when the steps below and above it have opposite signs. The two orders have equal probability, so

$$f_h=p(1-p)+(1-p)p=2p(1-p),\qquad \rho^2=1-\frac32 f_h .$$

For small $p$ this is $2p$, two hcp-type layers per fault.

## Problem 8. Reading a model fcc–hcp cobalt powder

Model an fcc–hcp cobalt powder by the stack above: fcc stacking interrupted by independent reversed steps. For the exercise, the radiation has $\lambda=$ 0.154 nm, and the made-up peak positions are $2\theta_{111}=$ 44.20° and $2\theta_{200}=$ 51.27°. Instrumental shifts are taken as removed. Find $p$, the lattice parameter, the fraction of hcp-type layers and the fault breadths.

**Predict first.** Suppose each peak is converted separately into a lattice parameter by Bragg's law. Which peak will give the larger value?

**Solution.**

**Step 1: apparent lattice parameters.** Bragg's law gives $a_{hkl}=\lambda h_0/(2\sin\theta_{hkl})$:

- from 111: 0.35449 nm
- from 200: 0.35596 nm

The 200 value is larger, because faults move 200 to smaller angles and 111 to larger ones.

**Step 2: separate faults from lattice parameter.** Let $u=\sqrt3\,p/(16\pi)$. By Problem 5, the relative shifts of $Q$ are $+u$ for 111 and $-2u$ for 200. Since $a_{hkl}$ is inversely proportional to $Q$,

$$a_{111}=\frac{a}{1+u},\qquad a_{200}=\frac{a}{1-2u}.$$

With $r=a_{200}/a_{111}$, elimination of $a$ yields

$$u=\frac{r-1}{1+2r},\qquad p=\frac{16\pi}{\sqrt3}\,u,\qquad a=a_{111}(1+u).$$

The model powder has $p=$ 0.0399 and $a=$ 0.3550 nm. On average one step in 25.1 is reversed.

**Step 3: put the shifts back in degrees.** The angles $\theta$ in the boxed formulas are the fault-free ones that follow from $a$.

| Peak | Fault-free $2\theta$ | Shift |
|---|---:|---:|
| 111 | 44.14° | 0.064° |
| 200 | 51.42° | -0.152° |

**Pause and predict.** The inversion used $\delta\simeq\sqrt3\,p/2$ and a first-order projection. How can the error of both steps be found without new data?

**Step 4: test the first-order inversion.** Keep the full $\delta(p)$ and the full length of $\mathbf Q$. With $x=3\delta/(2\pi)$, the maxima lie at $\sin\theta=\lambda q/(2a)$, where

$$q_{200}^2=4+\frac{x^2-4x}{3},\qquad q_{111}^2=3+\frac{x^2+2x}{3}.$$

The second expression belongs to the six affected 111 members. Averaging their $2\theta$ with weight $3/4$ and the unmoved position with weight $1/4$ gives the full 111 position. The full positions minus the readings are 0.0046° for 111 and −0.0091° for 200. These residuals measure the error of the first-order inversion in the angles.

**Step 5: stacking and breadth.** The fraction of hcp-type layers is $f_h=2p(1-p)=$ 7.7 %. The correlation modulus per layer is $\rho=$ 0.941. The formula of Problem 6 then gives these fault breadths:

- affected 111 components: 0.47°
- 200: 0.84°

Both breadths exceed the shifts of their peaks. The two peak positions together fix $p$ and $a$, and these give the fault breadths with no further parameter.